# Power Transfer Between Two Coupled Magnonic Waveguides: verification in Python

```python
"""Coupling length of two identical dipolar-coupled magnonic waveguides.

Result under test: L = v / (2 df), where
  L  = shortest length for complete power transfer from guide 1 to guide 2,
  v  = group velocity of an isolated guide,
  df = full splitting of symmetric and antisymmetric branches at equal k.
Road 1: driven discrete chains, without assuming any supermodes.
Road 2: thin-strip magnetic model, x along guide, y across, z normal;
        magnetization along y, branches solved at one drive frequency.
S_x, S_z are stiffnesses in rad/s; precession has omega^2 = S_x S_z.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import mu_0, physical_constants
from scipy.optimize import brentq
from scipy.special import k0 as bessel_k0

split_given = 50e6
velocity_given = 1000.0
length_rule = velocity_given / (2 * split_given)

# Rough typical YIG values and chosen geometry
gamma = physical_constants["electron gyromag. ratio"][0]
magnetization = 1.4e5
exchange_stiffness = 3.5e-12
gilbert = 2e-4
internal_field = 0.030
width = 1.0e-6
wavelength = 3.0e-6
k_work = 2 * np.pi / wavelength

# Midpoint grid for the wavenumber across the guide
dky = 2e4
ky = (np.arange(20000) + 0.5) * dky


def dipolar_factors(k, thick, wid, distance, pinned=False):
    """Thickness- and width-averaged dipolar factors by Fourier integral."""
    total_k = np.sqrt(k**2 + ky**2)
    kt = total_k * thick
    normal = -np.expm1(-kt) / kt
    if pinned:
        overlap = (2 * np.pi * wid * np.cos(ky * wid / 2)
                   / (np.pi**2 - (ky * wid)**2))
        weight = 2 * overlap**2 / wid
    else:
        weight = wid * np.sinc(ky * wid / (2 * np.pi))**2
    weight = weight * np.cos(ky * distance) * dky / np.pi
    along = np.sum(weight * (k / total_k)**2 * (1 - normal))
    return along, np.sum(weight * normal)


def dipolar_factors_real_space(k, thick, wid, distance):
    """Same factors from magnetic charges and their scalar potential."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    s = (nodes + 1) / 2
    jac = 3 * s**2 * weights / 2
    u, du = wid * s**3, wid * jac
    h, dh = thick * s**3, thick * jac
    along = normal = 0.0
    for sign in (-1, 1):
        r = np.abs(distance + sign * u)
        green = bessel_k0(k * r) / (2 * np.pi)
        green_t = bessel_k0(k * np.hypot(r, thick)) / (2 * np.pi)
        normal += np.sum(du * (wid - u) * 2 * (green - green_t))
        grid = bessel_k0(k * np.hypot(r[:, None], h[None, :])) / (2 * np.pi)
        inner = 2 * grid @ (dh * (thick - h))
        along += k**2 * np.sum(du * (wid - u) * inner)
    return along / (thick * wid), normal / (thick * wid)


def stiffnesses(k, thick, gap=None, sign=0, wid=width,
                ms=magnetization, pinned=False):
    """S_x, S_z; sign = +1 symmetric, -1 antisymmetric, 0 isolated."""
    omega_m = gamma * mu_0 * ms
    exchange_area = 2 * exchange_stiffness / (mu_0 * ms**2)
    k_squared = k**2 + ((np.pi / wid)**2 if pinned else 0.0)
    base = gamma * internal_field + omega_m * exchange_area * k_squared
    nx, nz = dipolar_factors(k, thick, wid, 0.0, pinned)
    if sign:
        cx, cz = dipolar_factors(k, thick, wid, wid + gap, pinned)
        nx, nz = nx + sign * cx, nz + sign * cz
    return base + omega_m * nx, base + omega_m * nz


def frequency(k, thick, **options):
    s_x, s_z = stiffnesses(k, thick, **options)
    return np.sqrt(s_x * s_z) / (2 * np.pi)


def group_velocity(k, thick, **options):
    step = 1e4
    return 2 * np.pi * (frequency(k + step, thick, **options)
                        - frequency(k - step, thick, **options)) / (2 * step)


def splitting(k, thick, gap, **options):
    return (frequency(k, thick, gap=gap, sign=1, **options)
            - frequency(k, thick, gap=gap, sign=-1, **options))


def branch_wavenumbers(drive, thick, gap, **options):
    """Wavenumbers of both branches at the same drive frequency."""
    return [brentq(lambda k: frequency(k, thick, gap=gap, sign=s, **options)
                   - drive, k_work - 1.0e6, k_work + 1.0e6)
            for s in (1, -1)]


def beat_length(drive, thick, gap, **options):
    k_s, k_a = branch_wavenumbers(drive, thick, gap, **options)
    return np.pi / abs(k_a - k_s)


# Geometry that realizes the given velocity and splitting
thickness = brentq(lambda t: group_velocity(k_work, t) - velocity_given,
                   30e-9, 200e-9)
gap = brentq(lambda g: splitting(k_work, thickness, g) - split_given,
             20e-9, 2000e-9)
drive = frequency(k_work, thickness)

# Dipolar factors: Fourier integral against real-space integral
for distance in (0.0, width + gap):
    fourier = dipolar_factors(k_work, thickness, width, distance)
    direct = dipolar_factors_real_space(k_work, thickness, width, distance)
    assert np.allclose(fourier, direct, rtol=2e-3, atol=0)

# Branch formula against the full two-guide equation of motion
s_x, s_z = stiffnesses(k_work, thickness)
omega_m = gamma * mu_0 * magnetization
c_x, c_z = omega_m * np.array(
    dipolar_factors(k_work, thickness, width, width + gap))
motion = np.array([[0, -s_x, 0, -c_x], [s_z, 0, c_z, 0],
                   [0, -c_x, 0, -s_x], [c_z, 0, s_z, 0]])
eigen_freq = np.sort(np.linalg.eigvals(motion).imag)[2:] / (2 * np.pi)
branch_freq = [frequency(k_work, thickness, gap=gap, sign=s) for s in (-1, 1)]
assert np.allclose(eigen_freq, branch_freq, rtol=1e-8)

# Damping rate against the eigenvalue of the damped equation of motion
decay_rate = gilbert * (s_x + s_z) / 2
damped = np.linalg.solve(np.array([[1, gilbert], [-gilbert, 1]]),
                         np.array([[0, -s_x], [s_z, 0]]))
assert np.allclose(-np.linalg.eigvals(damped).real, decay_rate, rtol=1e-4)

# Coupling length at one drive frequency against the straight-branch rule
gap_results = []
for trial_gap in (0.7 * gap, gap, 1.5 * gap):
    trial_split = splitting(k_work, thickness, trial_gap)
    trial_rule = group_velocity(k_work, thickness) / (2 * trial_split)
    trial_length = beat_length(drive, thickness, trial_gap)
    assert abs(trial_length / trial_rule - 1) < 0.03
    gap_results.append((trial_gap, trial_split, trial_rule, trial_length))
length_model = gap_results[1][3]
k_sym, k_anti = branch_wavenumbers(drive, thickness, gap)


# Driven chains: source in guide 1, absorbing ends, steady state
site = 0.5e-6


def driven_chains(loss=0.0, mismatch=0.0):
    """Powers in both guides from the source onward; mismatch in Hz."""
    count, source, layer = 500, 150, 120
    hop = velocity_given / (2 * site)
    edge = np.minimum(np.arange(count), np.arange(count)[::-1])
    absorb = hop * np.clip((layer - edge) / layer, 0, 1)**3
    chain = hop * (np.eye(count, k=1) + np.eye(count, k=-1))
    chain = chain - 1j * np.diag(absorb + loss)
    shift = np.pi * mismatch * np.eye(count)
    cross = np.pi * split_given * np.eye(count)
    matrix = np.block([[chain + shift, cross], [cross, chain - shift]])
    force = np.zeros(2 * count, complex)
    force[source] = hop
    wave = np.linalg.solve(-matrix, force)
    power = np.abs(wave.reshape(2, count))**2
    return power[:, source:count - layer]


powers = driven_chains()
share = powers[1] / powers.sum(axis=0)
position = np.arange(41) * site
sine_law = np.sin(np.pi * position / (2 * length_rule))**2
law_error = np.max(np.abs(share[:41] - sine_law))
assert law_error < 0.01
first_peak = int(np.argmax(share[:31]))
assert abs(first_peak * site - length_rule) <= site
assert share[first_peak] > 0.999

survival = np.exp(-2 * decay_rate * length_rule / velocity_given)
lossy = driven_chains(loss=decay_rate)
chain_survival = lossy[1, first_peak] / powers[1, first_peak]
assert abs(chain_survival / survival - 1) < 0.01

test_mismatch = 20e6
unequal = driven_chains(mismatch=test_mismatch)
chain_limit = np.max(unequal[1, :41] / unequal[:, :41].sum(axis=0))
formula_limit = 1 / (1 + (test_mismatch / split_given)**2)
assert abs(chain_limit - formula_limit) < 0.01

# Sizes of neglected effects for the example
width_shift = abs(frequency(k_work, thickness, wid=1.01 * width) - drive)
width_limit = 1 / (1 + (width_shift / split_given)**2)
length_high = beat_length(drive + 50e6, thickness, gap)
share_high = np.sin(np.pi * length_model / (2 * length_high))**2
length_warm = beat_length(drive, thickness, gap, ms=0.99 * magnetization)
share_warm = np.sin(np.pi * length_model / (2 * length_warm))**2
demag_mean = (1 - dipolar_factors(1.0, thickness, width, 0.0)[1]) \
    * mu_0 * magnetization
split_pinned = splitting(k_work, thickness, gap, pinned=True)
velocity_pinned = group_velocity(k_work, thickness, pinned=True)
length_pinned = velocity_pinned / (2 * split_pinned)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Given branch splitting", split_given / 1e6, "MHz", 1)
show("Given group velocity", velocity_given / 1e3, "km/s", 3)
show("Wavenumber difference from rule", np.pi / length_rule / 1e6, "rad/um", 4)
show("Coupling length from rule", length_rule * 1e6, "um", 3)
show("Travel time over coupling length", 1e9 / (2 * split_given), "ns", 2)
print("-- driven chains")
show("First complete transfer", first_peak * site * 1e6, "um", 1)
show("Chain site spacing", site * 1e6, "um", 1)
show("Power share in guide 2 there", share[first_peak], "", 5)
show("Largest deviation from sine-squared law", law_error, "", 4)
show("Test mismatch", test_mismatch / 1e6, "MHz", 1)
show("Largest share with mismatch, chains", chain_limit, "", 4)
show("Largest share with mismatch, formula", formula_limit, "", 4)
print("-- YIG thin-strip model, rough material values")
show("Magnetization", magnetization / 1e3, "kA/m", 0)
show("Exchange stiffness", exchange_stiffness * 1e12, "pJ/m", 1)
show("Gilbert damping", gilbert, "", 5)
show("Internal field", internal_field * 1e3, "mT", 0)
show("Guide width", width * 1e9, "nm", 0)
show("Wavelength", wavelength * 1e9, "nm", 0)
show("Thickness found", thickness * 1e9, "nm", 1)
show("Gap found", gap * 1e9, "nm", 1)
show("Drive frequency", drive / 1e9, "GHz", 4)
show("S_x / 2 pi", s_x / (2e9 * np.pi), "GHz", 3)
show("S_z / 2 pi", s_z / (2e9 * np.pi), "GHz", 3)
show("Symmetric wavenumber", k_sym / 1e6, "rad/um", 4)
show("Antisymmetric wavenumber", k_anti / 1e6, "rad/um", 4)
show("Coupling length from both branches", length_model * 1e6, "um", 3)
for g, df, rule, solved in gap_results:
    print(f"Gap {g*1e9:.0f} nm: splitting {df/1e6:.1f} MHz, "
          f"rule {rule*1e6:.2f} um, solved {solved*1e6:.2f} um")
print("-- neglected effects")
show("Amplitude decay rate", decay_rate / 1e6, "1/us", 3)
show("Amplitude decay length", velocity_given / decay_rate * 1e6, "um", 1)
show("Power surviving at coupling length", survival, "", 4)
show("Same from driven chains", chain_survival, "", 4)
show("Frequency shift for 1% width change at fixed internal field", width_shift / 1e6, "MHz", 2)
show("Largest share with that mismatch", width_limit, "", 4)
show("Coupling length, drive 50 MHz higher", length_high * 1e6, "um", 2)
show("Share in guide 2 of fixed device then", share_high, "", 4)
show("Coupling length, magnetization 1% lower at fixed internal field", length_warm * 1e6, "um", 2)
show("Share in guide 2 of fixed device then", share_warm, "", 4)
show("Mean transverse demagnetizing field", demag_mean * 1e3, "mT", 1)
show("Splitting with pinned edges", split_pinned / 1e6, "MHz", 1)
show("Velocity with pinned edges", velocity_pinned / 1e3, "km/s", 3)
show("Coupling length with pinned edges", length_pinned * 1e6, "um", 2)
print("checks complete")
```

Running it gives:

```
Given branch splitting: 50.0 MHz
Given group velocity: 1.000 km/s
Wavenumber difference from rule: 0.3142 rad/um
Coupling length from rule: 10.000 um
Travel time over coupling length: 10.00 ns
-- driven chains
First complete transfer: 10.0 um
Chain site spacing: 0.5 um
Power share in guide 2 there: 1.00000
Largest deviation from sine-squared law: 0.0025
Test mismatch: 20.0 MHz
Largest share with mismatch, chains: 0.8608
Largest share with mismatch, formula: 0.8621
-- YIG thin-strip model, rough material values
Magnetization: 140 kA/m
Exchange stiffness: 3.5 pJ/m
Gilbert damping: 0.00020
Internal field: 30 mT
Guide width: 1000 nm
Wavelength: 3000 nm
Thickness found: 82.7 nm
Gap found: 350.9 nm
Drive frequency: 2.3946 GHz
S_x / 2 pi: 1.131 GHz
S_z / 2 pi: 5.068 GHz
Symmetric wavenumber: 1.9301 rad/um
Antisymmetric wavenumber: 2.2446 rad/um
Coupling length from both branches: 9.989 um
Gap 246 nm: splitting 68.4 MHz, rule 7.31 um, solved 7.32 um
Gap 351 nm: splitting 50.0 MHz, rule 10.00 um, solved 9.99 um
Gap 526 nm: splitting 30.8 MHz, rule 16.24 um, solved 16.20 um
-- neglected effects
Amplitude decay rate: 3.895 1/us
Amplitude decay length: 256.7 um
Power surviving at coupling length: 0.9251
Same from driven chains: 0.9248
Frequency shift for 1% width change at fixed internal field: 1.69 MHz
Largest share with that mismatch: 0.9989
Coupling length, drive 50 MHz higher: 10.88 um
Share in guide 2 of fixed device then: 0.9836
Coupling length, magnetization 1% lower at fixed internal field: 10.19 um
Share in guide 2 of fixed device then: 0.9990
Mean transverse demagnetizing field: 18.5 mT
Splitting with pinned edges: 31.5 MHz
Velocity with pinned edges: 1.034 km/s
Coupling length with pinned edges: 16.42 um
checks complete
```
